# Two-level quantum beats in bright and dark emission

A short pulse that prepares a bright state $|s\rangle$, coupled to a dark state $|l\rangle$, starts a periodic exchange of population between the two. For an energy gap $D$ and a coupling $V$, the fractions of the surviving excited population in the two states are

$$
P_s(t)=1-\tfrac12\sin^2 2\theta\,(1-\cos\omega t),\qquad P_l(t)=1-P_s(t), \tag{1}
$$

with

$$
\tan 2\theta=\frac{2{V}}{D},\qquad \hbar\omega=\sqrt{D^2+4{V}^2}. \tag{2}
$$

Emission from the dark state is fully modulated, in antiphase with emission from the bright state. The beat frequency and the modulation depth of the bright band return the magnitudes of $V$ and $D$. Route 1 below obtains this from the interference of energy eigenstates, and route 2 from the equations of motion of populations and coherences.

## Model and conventions

The system is a model point defect in a semiconductor, with a singlet ground level $|g\rangle$. The state $|s\rangle$ is a vibronic level of an excited singlet, and $|l\rangle$ is one spin sublevel of a nearby triplet vibronic level. The two are orthonormal and are mixed by spin–orbit coupling. The electric dipole operator $\mu$ does not act on spin, so $\langle l|\mu|g\rangle=0$, while we take $\langle s|\mu|g\rangle\neq0$. "Bright" and "dark" refer to this transition from the ground level.

**Premise 1: an isolated pair.** The Hamiltonian of the pair is independent of time and is the same for every defect observed. We put the zero of energy midway between the unmixed levels and define $D=E_s-E_l$, which can have either sign. In the basis $(|s\rangle,|l\rangle)$,

$$
H=\begin{pmatrix} D/2 & V\\ V & -D/2\end{pmatrix}. \tag{3}
$$

The phase of $|l\rangle$ is chosen to make the coupling real and positive, so $V$ stands for $|\langle s|H|l\rangle|$, taken to be nonzero.

**Premise 2: coherent preparation.** The exciting pulse is weak and is treated as instantaneous at $t=0$. To first order it adds to $|g\rangle$ a component proportional to $\mu|g\rangle$. The projection of that component on the pair is $|s\rangle\langle s|\mu|g\rangle$, so the normalised excited state at $t=0$ is $|s\rangle$.

**Premise 3: a common decay rate.** Both states lose population to levels outside the pair at the same total rate $\gamma$. There is no other relaxation, and in particular no pure dephasing. We write the populations as $e^{-\gamma t}P_s$ and $e^{-\gamma t}P_l$.

**Premise 4: selective detection.** The *bright band* ends on a lower singlet level $|f\rangle$, with $\langle f|\mu|l\rangle=0$. The *dark-state band* ends on a lower triplet level $|f'\rangle$, with $\langle f'|\mu|s\rangle=0$ and $\langle f'|\mu|l\rangle\neq0$. The detector separates these two bands. It responds instantaneously and accepts the two frequency components within each band equally, without distinguishing them.

If $\rho$ is the density matrix of the pair, the intensity of the band ending on $|f\rangle$ is proportional to $\langle f|\mu\rho\mu|f\rangle$. By premise 4 this reduces to $|\langle f|\mu|s\rangle|^2\rho_{ss}$, and the band ending on $|f'\rangle$ likewise measures $\rho_{ll}$. Hence

$$
I_s(t)=A_s\,e^{-\gamma t}P_s(t),\qquad I_l(t)=A_l\,e^{-\gamma t}P_l(t), \tag{4}
$$

where the constants $A_s$ and $A_l$ contain the transition moments and the collection efficiencies. It remains to find $P_s$ and $P_l$.

## Route 1: interference of eigenstates

### Diagonalise the Hamiltonian

Since $H$ is real and symmetric, a rotation of the basis diagonalises it. Write

$$
|+\rangle=\cos\theta\,|s\rangle+\sin\theta\,|l\rangle,\qquad
|-\rangle=-\sin\theta\,|s\rangle+\cos\theta\,|l\rangle .
$$

Inserting these into (3) and using the double-angle formulas gives

$$
\langle -|H|+\rangle=V\cos2\theta-\tfrac12 D\sin2\theta,
$$

$$
\langle\pm|H|\pm\rangle=\pm\left(\tfrac12 D\cos2\theta+V\sin2\theta\right).
$$

The off-diagonal element vanishes when $\tan2\theta=2{V}/D$. We take the branch $0<\theta<\pi/2$, on which

$$
\sin2\theta=\frac{2{V}}{\sqrt{D^2+4{V}^2}},\qquad \cos2\theta=\frac{D}{\sqrt{D^2+4{V}^2}}. \tag{5}
$$

This form includes $D=0$, where $\theta=\pi/4$. The diagonal elements become

$$
E_\pm=\pm\frac{D^2/2+2{V}^2}{\sqrt{D^2+4{V}^2}}=\pm\tfrac12\sqrt{D^2+4{V}^2}.
$$

Defining $\hbar\omega=E_+-E_-$ gives (2).

### Propagate the prepared state

Inverting the rotation expresses the initial state as

$$
|s\rangle=\cos\theta\,|+\rangle-\sin\theta\,|-\rangle .
$$

The pulse therefore excites both eigenstates with a fixed relative phase. By premise 3 the state obeys

$$
i\hbar\,\frac{d}{dt}|\psi\rangle=\left(H-\tfrac{i}{2}\hbar\gamma\right)|\psi\rangle .
$$

The decay term is a multiple of the unit matrix, so it leaves the eigenvectors unchanged and multiplies both components by the same factor:

$$
|\psi(t)\rangle=e^{-\gamma t/2}\left(\cos\theta\,e^{-i\omega t/2}|+\rangle-\sin\theta\,e^{i\omega t/2}|-\rangle\right).
$$

### Project on the bright and dark states

Write $|\psi\rangle=e^{-\gamma t/2}(c_s|s\rangle+c_l|l\rangle)$. The overlaps of $|\pm\rangle$ with the two basis states give

$$
c_s=\cos^2\theta\,e^{-i\omega t/2}+\sin^2\theta\,e^{i\omega t/2},
$$

$$
c_l=\sin\theta\cos\theta\left(e^{-i\omega t/2}-e^{i\omega t/2}\right)=-i\sin2\theta\,\sin\frac{\omega t}{2}.
$$

Each amplitude is a sum over two paths, one through each eigenstate. Their squared moduli are

$$
P_s=\cos^4\theta+\sin^4\theta+2\sin^2\theta\cos^2\theta\,\cos\omega t, \tag{6}
$$

$$
P_l=2\sin^2\theta\cos^2\theta\,(1-\cos\omega t). \tag{7}
$$

Now $2\sin^2\theta\cos^2\theta=\tfrac12\sin^22\theta$ and $\cos^4\theta+\sin^4\theta=1-\tfrac12\sin^22\theta$. With these identities, (6) and (7) become (1).

The two paths to $|l\rangle$ have equal magnitudes for every $\theta$, so they cancel completely once per period. The two paths to $|s\rangle$ have magnitudes $\cos^2\theta$ and $\sin^2\theta$, which are equal if and only if $D=0$.

## Route 2: equations of motion of the density matrix

This route stays in the basis $(|s\rangle,|l\rangle)$ and uses neither eigenvectors nor a mixing angle.

### Write the equations for populations and coherence

The Liouville–von Neumann equation with the loss term of premise 3 is

$$
\dot\rho=-\frac{i}{\hbar}[H,\rho]-\gamma\rho .
$$

Substituting $\rho=e^{-\gamma t}\sigma$ removes the loss term and leaves $\dot\sigma=-(i/\hbar)[H,\sigma]$, with $\sigma_{ss}=P_s$ and $\sigma_{ll}=P_l$. Evaluating the commutator with (3) gives

$$
\dot\sigma_{ss}=-\dot\sigma_{ll}=-\frac{iV}{\hbar}\left(\sigma_{ls}-\sigma_{sl}\right),
$$

$$
\dot\sigma_{sl}=-\frac{i}{\hbar}\left[D\,\sigma_{sl}-V\left(\sigma_{ss}-\sigma_{ll}\right)\right].
$$

The first line shows that $P_s+P_l$ keeps its initial value of 1. Because $\sigma$ is Hermitian, three real variables then describe it. Define them by

$$
\sigma_{sl}=\tfrac12(x-iy),\qquad z=P_s-P_l .
$$

Separating real and imaginary parts yields

$$
\hbar\dot x=-Dy,\qquad \hbar\dot y=Dx-2{V}z,\qquad \hbar\dot z=2{V}y. \tag{8}
$$

We start from $x(0)=y(0)=0$ and $z(0)=z_0$. Premise 2 corresponds to $z_0=1$, and keeping $z_0$ general also covers an incoherent mixture of $|s\rangle$ and $|l\rangle$.

### Use a constant of the motion

The first and third equations of (8) give

$$
\hbar\,\frac{d}{dt}(2{V}x+Dz)=-2{V}Dy+2{V}Dy=0 .
$$

The conserved quantity $Q=2{V}x+Dz$ equals twice the mean energy $\mathrm{Tr}(H\sigma)$ of the surviving population. Its initial value is $Dz_0$, so at all later times

$$
2{V}x=D\,(z_0-z). \tag{9}
$$

### Reduce the system to one oscillator

Differentiate the third equation of (8), insert the second, and eliminate $x$ with (9):

$$
\hbar^2\ddot z=2{V}(Dx-2{V}z)=D^2(z_0-z)-4{V}^2z .
$$

Rearranged, this is

$$
\ddot z+\frac{D^2+4{V}^2}{\hbar^2}\,z=\frac{D^2}{\hbar^2}\,z_0 .
$$

The population difference obeys the equation of a harmonic oscillator with a constant force. Its angular frequency is $\omega=\sqrt{D^2+4{V}^2}/\hbar$, as in (2). The general solution is the constant $D^2z_0/(\hbar\omega)^2$ plus terms in $\cos\omega t$ and $\sin\omega t$.

Since $y(0)=0$, the third equation of (8) gives $\dot z(0)=0$, which removes the sine. The condition $z(0)=z_0$ fixes the cosine:

$$
z(t)=z_0\,\frac{D^2+4{V}^2\cos\omega t}{D^2+4{V}^2}. \tag{10}
$$

With $z_0=1$ and $P_s=(1+z)/2$,

$$
P_s=1-\frac{2{V}^2}{D^2+4{V}^2}\,(1-\cos\omega t).
$$

If an angle is now defined by $\tan2\theta=2{V}/D$, the coefficient of $1-\cos\omega t$ is $\tfrac12\sin^22\theta$. This is (1) again.

## What the two bands show

Introduce the abbreviation

$$
m=\sin^22\theta=\frac{4{V}^2}{D^2+4{V}^2},\qquad 0<m\le1 .
$$

Equations (1) and (4) then give

$$
I_s=A_se^{-\gamma t}\left(1-m\sin^2\frac{\omega t}{2}\right),\qquad
I_l=A_le^{-\gamma t}\,m\sin^2\frac{\omega t}{2}. \tag{11}
$$

We define the **modulation depth** of a band as (maximum − minimum)/maximum, taken after the factor $e^{-\gamma t}$ has been divided out. The beat period is $T=2\pi/\omega$.

- **The bright band has depth $m$.** Its population $P_s$ swings between 1 and $1-m$.
- **The dark-state band has depth 1.** It vanishes at $t=0,T,2T,\dots$ for every $D$ and every nonzero $V$. A smaller $m$ lowers its peaks and leaves its zeros at the multiples of $T$.
- **The bands are in antiphase.** Maxima of $P_l$ coincide with minima of $P_s$, and the weighted sum $I_s/A_s+I_l/A_l=e^{-\gamma t}$ has no beat.

### Recovering the coupling and the gap

The definitions of $m$ and $\omega$ give $m(\hbar\omega)^2=4{V}^2$ and $(1-m)(\hbar\omega)^2=D^2$. Therefore

$$
V=\tfrac12\hbar\omega\sqrt m,\qquad |D|=\hbar\omega\sqrt{1-m}. \tag{12}
$$

The period can be read from the spacing of the zeros of the dark-state band, which the decay factor does not shift. Two ratios within the bright band then supply the rest. From (11),

$$
r_1=\frac{I_s(T)}{I_s(0)}=e^{-\gamma T},\qquad r_{1/2}=\frac{I_s(T/2)}{I_s(0)}=(1-m)\,e^{-\gamma T/2},
$$

so that

$$
\gamma=-\frac{\ln r_1}{T},\qquad m=1-\frac{r_{1/2}}{\sqrt{r_1}}. \tag{13}
$$

The constants $A_s$ and $A_l$ have dropped out, so no intensity calibration is needed.

The beats do not give the sign of $D$, because (11) depends on $D$ through $D^2$. The sign follows from the absorption doublet. The squared transition moments from $|g\rangle$ to $|+\rangle$ and $|-\rangle$ are in the ratio $\cos^2\theta:\sin^2\theta$. By (5), $\cos^2\theta-\sin^2\theta=D/\hbar\omega$, so the upper line has the larger squared moment when $D>0$.

## Worked example

**From parameters to signals.** For the model defect we assume $V$ = 0.02 meV, $D$ = 0.03 meV and a lifetime $1/\gamma$ = 1 ns. The results that follow are properties of this model.

The eigenstates are split by $\hbar\omega$ = 0.0500 meV, and the mixing angle is 26.6 degrees. The beat frequency $\omega/2\pi$ is 12.1 GHz, the period is 82.7 ps, and the bright band has depth $m$ = 0.640. The squared moment of the upper absorption line is 4 times that of the lower. Equation (11) gives the following values over one period.

| Time | $t$ (ps) | $P_s$ | $P_l$ | $I_s/A_s$ | $I_l/A_l$ |
|---|---|---|---|---|---|
| $0$ | 0 | 1 | 0 | 1 | 0 |
| $\frac{T}{4}$ | 20.7 | 0.680 | 0.320 | 0.666 | 0.313 |
| $\frac{T}{2}$ | 41.4 | 0.360 | 0.640 | 0.345 | 0.614 |
| $\frac{3{T}}{4}$ | 62.0 | 0.680 | 0.320 | 0.639 | 0.301 |
| $T$ | 82.7 | 1 | 0 | 0.921 | 0 |

**From signals to parameters.** Take made-up readings for a second model defect. The zeros of its dark-state band are 120 ps apart, and its bright band gives $r_{1/2}$ = 0.27 and $r_1$ = 0.81.

Equation (13) returns a lifetime of 569 ps and a depth $m$ = 0.700. The period corresponds to $\hbar\omega$ = 0.0345 meV. Equation (12) then gives $V$ = 0.0144 meV and $|D|$ = 0.0189 meV.

## What each route assumes

Both routes use premises 1 to 3 to obtain the populations, and premise 4 to turn populations into intensities. They use the first three premises at different steps.

| Premise | Route 1 | Route 2 |
|---|---|---|
| Isolated pair, constant $H$ | Two fixed eigenstates give one difference frequency | Three real variables close, and $Q$ is conserved |
| Coherent preparation | One state vector with a fixed phase between $\lvert+\rangle$ and $\lvert-\rangle$ | Initial values $x=y=0$ and $z=1$ |
| Common decay rate | Decay leaves the eigenvectors unchanged | The factor $e^{-\gamma t}$ separates from $\rho$ |
| No pure dephasing | The state remains a single vector | Equations (8) have no damping terms |

### Route 1 assumes a state vector

The beat terms in (6) and (7) are cross terms between the two eigenstates. If the eigenstates were populated with the same weights $\cos^2\theta$ and $\sin^2\theta$ but with a random relative phase, these terms would average to zero. The result would be the constant values $P_s=1-m/2$ and $P_l=m/2$.

The state-vector description also shows what the common decay rate contributes. With separate rates $\gamma_s$ and $\gamma_l$, the effective Hamiltonian is $K-\tfrac{i}{2}\hbar\bar\gamma$, where $\bar\gamma=(\gamma_s+\gamma_l)/2$. Here $K$ is the matrix (3) with $D$ replaced by $\tilde D=D-\tfrac{i}{2}\hbar(\gamma_s-\gamma_l)$.

Define $\hbar\Omega=\sqrt{\tilde D^2+4{V}^2}$, with either root. Then $K^2$ is $(\hbar\Omega/2)^2$ times the unit matrix, and for $\Omega\neq0$ the exponential series sums to

$$
e^{-iKt/\hbar}=\cos\frac{\Omega t}{2}-\frac{2iK}{\hbar\Omega}\sin\frac{\Omega t}{2}.
$$

Write $\Omega=\Omega'+i\Omega''$ with real $\Omega'$ and $\Omega''$. The off-diagonal element gives the dark population

$$
\rho_{ll}=e^{-\bar\gamma t}\,\frac{4{V}^2}{|\hbar\Omega|^2}\left(\sin^2\frac{\Omega't}{2}+\sinh^2\frac{\Omega''t}{2}\right).
$$

The imaginary part of $(\hbar\Omega)^2$ is $-\hbar D(\gamma_s-\gamma_l)$. When both the gap and the difference of rates are nonzero, $\Omega''$ is therefore nonzero, and $\rho_{ll}$ has no zero at $t>0$. Full modulation at arbitrary $D$ thus rests on premise 3.

### Route 2 assumes a conserved mean energy and no initial coherence

Route 2 does not need a pure state. Equation (10) holds for any initial density matrix that is diagonal in $|s\rangle$ and $|l\rangle$. If a fraction $p<1/2$ starts in $|l\rangle$, then $z_0=1-2p$ and

$$
P_l=p+(1-2p)\,m\sin^2\frac{\omega t}{2}.
$$

The frequency and the antiphase relation are unchanged, but the minima of $P_l$ lie at $p$. Full modulation of the dark-state band, and the identification of the bright-band depth with $m$ in (12), thus rest on premise 2, which sets $p=0$.

The step on which route 2 depends is the conservation law (9). Pure dephasing at a rate $\eta$ would add $-\eta x$ to $\dot x$ and $-\eta y$ to $\dot y$, giving $\dot Q=-2\eta Vx$. The reduction to a single undamped oscillator therefore uses $\eta=0$, as stated in premise 3.